Exchange Gap of Two Detuned, Singly Occupied Dangling Orbitals

**1. What symmetry and dimensions fix**

Two dangling orbitals, 1 and 2, share two electrons. Orbital 1 lies higher than orbital 2 by the detuning Δ, an electron hops between them with real amplitude t, and moving one electron onto the other orbital costs U when Δ = 0. The exchange gap J is the energy of the spin triplet minus that of the lowest spin singlet. All four quantities are energies, so

J = U g(t/U, Δ/U),

with g a dimensionless function.

Three observations restrict g. Reversing the sign of orbital 2 turns t into −t and leaves the spectrum unchanged, so J is even in t. Exchanging the names of two otherwise equal orbitals turns Δ into −Δ, so J is even in Δ. For |Δ| < U, the case treated here, the lowest states at t = 0 have one electron on each orbital; the spins do not know of each other and J = 0. Away from degeneracies, J therefore starts at order t².

At this order the singlet is lowered by virtual transfers: each contributes a squared matrix element, proportional to t², divided by an energy cost. Transfer onto the upper orbital costs U + Δ, and transfer onto the lower one costs U − Δ. Mirror symmetry gives both the same numerical factor A, so

J ≈ A t² [1/(U + Δ) + 1/(U − Δ)] = 2A t² U/(U² − Δ²).

It remains to find A, to show that the triplet is not lowered too, and to bound the error.

**2. Model and theorem**

Let cᵢσ† create an electron of spin σ in orbital i, let nᵢσ = cᵢσ†cᵢσ, and let nᵢ = nᵢ↑ + nᵢ↓. The orbitals are orthonormal, and

H = (Δ/2)(n₁ − n₂) + U_s(n₁↑n₁↓ + n₂↑n₂↓) + V n₁n₂ − tB,

B = Σσ (c₁σ†c₂σ + c₂σ†c₁σ).

Here U_s is the on-site repulsion, equal on both sites, and V is the repulsion between electrons on different sites. A transfer creates one on-site repulsion and removes one inter-site repulsion, so

U = U_s − V.

In the plain Hubbard pair V = 0, and U is the on-site repulsion itself.

**Theorem.** Let t ≠ 0 and |Δ| < U. Define

F(x) = 2t²/(U + Δ + x) + 2t²/(U − Δ + x),

J₀ = F(0) = 4t²U/(U² − Δ²).

Then, within this model:

(a) J is the one positive solution of J = F(J).

(b) F(J₀) < J < J₀, and

0 < (J₀ − J)/J₀ < 4t²(U² + Δ²)/(U² − Δ²)².

(c) At fixed t and U, J grows strictly with |Δ|, and so does J₀.

Part (b) makes J₀ the leading-order gap when |t| is much smaller than U − |Δ|. A detuning well below U is not enough by itself: t must also be small against the cost that remains on the cheaper path.

**3. Two lemmas**

**Lemma 1.** The three triplet states have energy V, whatever t and Δ are.

Proof. Take c₁↑†c₂↑†|0⟩. Moving either electron to the other orbital would put two equal spins there, which the Pauli principle forbids, so B gives zero. The site energies add to Δ/2 − Δ/2 = 0, no orbital is doubly occupied, and the inter-site term gives V. Since H is unchanged by spin rotations, the other two members of the triplet have the same energy. ∎

Two electrons in four spin-orbitals have six states. Three are singlets:

|S⟩ = (c₁↑†c₂↓† − c₁↓†c₂↑†)|0⟩/√2,

|D₁⟩ = c₁↑†c₁↓†|0⟩,

|D₂⟩ = c₂↑†c₂↓†|0⟩.

The first is covalent, with one electron on each site. The other two are ionic.

**Lemma 2.** Measured from V, the states S, D₁ and D₂ have diagonal energies 0, U + Δ and U − Δ. The covalent state couples to each ionic state with matrix element −√2 t, and the ionic states do not couple to each other.

Proof. In S the site energies cancel and the repulsion is V. In D₁ the energy is 2(Δ/2) + U_s = V + U + Δ, and in D₂ it is V + U − Δ.

For the coupling, c₁σ†c₂σ replaces a creator c₂σ† by c₁σ† in the same position. Transfer from 2 to 1 therefore gives

c₁↑†c₂↓†|0⟩ → c₁↑†c₁↓†|0⟩ = |D₁⟩,

−c₁↓†c₂↑†|0⟩ → −c₁↓†c₁↑†|0⟩ = +|D₁⟩.

The last sign comes from anticommuting the two creators. The contributions add to 2/√2 = √2. Transfer from 1 to 2 works the same way:

c₁↑†c₂↓†|0⟩ → |D₂⟩,

−c₁↓†c₂↑†|0⟩ → −c₂↓†c₂↑†|0⟩ = +|D₂⟩.

Hence

B|S⟩ = √2(|D₁⟩ + |D₂⟩),

and −tB supplies the factor −t. The ionic states differ by the position of two electrons, whereas B moves one, so they have no direct coupling. ∎

In the triplet combination with a plus sign between the two products, the same two contributions cancel. The gap thus comes from a lowering of the singlet alone.

**4. Proof of the theorem**

**Part (a).** Write a singlet eigenstate as s|S⟩ + d₁|D₁⟩ + d₂|D₂⟩, with energy V + E. Lemma 2 gives

E s = −√2 t(d₁ + d₂),

E d₁ = (U + Δ)d₁ − √2 t s,

E d₂ = (U − Δ)d₂ − √2 t s.

Look for a state below the triplet by setting E = −x with x > 0. The last two lines become

d₁ = √2 t s/(U + Δ + x),

d₂ = √2 t s/(U − Δ + x).

The denominators are positive because |Δ| < U. If s were zero, both ionic amplitudes would vanish too, so s ≠ 0. Inserting the amplitudes in the first line, x s = √2 t(d₁ + d₂), and dividing by s gives

x = 2t²/(U + Δ + x) + 2t²/(U − Δ + x) = F(x).

For x ≥ 0, F is positive and falls strictly from J₀ towards zero. The difference x − F(x) therefore rises strictly from −J₀ to infinity and crosses zero once. There is one singlet below V, at energy V − x, and J = V − (V − x) = x.

**Part (b).** Since J > 0 and F falls, J = F(J) < F(0) = J₀. Since J < J₀, the same property gives J = F(J) > F(J₀). For the relative error, subtract the lower bound:

J₀ − J < F(0) − F(J₀).

Each term follows from 1/a − 1/(a + J₀) = J₀/[a(a + J₀)] < J₀/a², with a = U + Δ or a = U − Δ. Hence

J₀ − J < 2t²J₀ [1/(U + Δ)² + 1/(U − Δ)²].

Over a common denominator, the bracket has numerator

(U − Δ)² + (U + Δ)² = 2(U² + Δ²),

which gives the stated bound.

**Part (c).** Adding the two fractions in F gives

F(x) = 4t²(U + x)/[(U + x)² − Δ²].

At fixed x ≥ 0 this increases with Δ². At x = 0 that is the statement for J₀. For J, let detunings a and b satisfy |a| < |b| < U, with functions F_a and F_b and gaps J_a and J_b. Then

J_a = F_a(J_a) < F_b(J_a),

so x − F_b(x) is still negative at x = J_a. Its zero lies further up, and J_b > J_a. ∎

**Remark 1: the next term.** Replacing J by J₀ in the first-order expansion of F gives J = J₀ + F′(0)J₀ + O(t⁶), where

F′(0) = −4t²(U² + Δ²)/(U² − Δ²)².

The correction is therefore

F′(0)J₀ = −16t⁴U(U² + Δ²)/(U² − Δ²)³.

It is negative: as the singlet moves down, the ionic states become more distant from it.

**5. Why detuning strengthens exchange**

Relative to equal orbitals, the leading gap is multiplied by

J₀(Δ)/J₀(0) = U²/(U² − Δ²) = 1/(1 − Δ²/U²),

which is close to 1 + Δ²/U² for small detuning. No linear term appears, because one path becomes cheaper by the same energy by which the other becomes dearer. The inverse cost is a convex function, so the cheaper path gains more than the dearer one loses.

The charge distribution shows the same thing. Let w₁ and w₂ be the probabilities of D₁ and D₂ in the normalized singlet. The derivative of an eigenvalue is the expectation value of the derivative of H, so

dE_S/dΔ = ⟨n₁ − n₂⟩/2 = w₁ − w₂.

Here n₁ − n₂ is +2 in D₁, −2 in D₂ and 0 in S. Since J = V − E_S with V fixed,

dJ/dΔ = w₂ − w₁.

The amplitudes above give, to leading order,

w₁ = 2t²/(U + Δ)², w₂ = 2t²/(U − Δ)².

For Δ > 0 the singlet leans towards the lower orbital and gains energy from the detuning. The triplet cannot lean, and stays where it is.

**6. The second limit: Δ close to U**

As Δ approaches U from below, J₀ diverges, but the gap does not. Let g = U − Δ be the remaining cost. When g and |t| are both much smaller than U, the dearer path may be dropped from J = F(J):

J(g + J) ≈ 2t².

The positive root of this quadratic is

J ≈ [√(g² + 8t²) − g]/2.

For g much larger than |t|, expanding the root gives 2t²/g, the cheaper path of the leading law. For g = 0 it gives √2 |t|. The gap has become linear in t because covalent and ionic singlets are degenerate and mix at first order.

The first correction at Δ = U follows from the full equation, J = 2t²/(2U + J) + 2t²/J. Multiplying by J gives

J² = 2t²[1 + J/(2U + J)] ≈ 2t²[1 + J/(2U)].

Taking the root, with J ≈ √2 |t| on the right, gives

J ≈ √2 |t| + t²/(2U).

At Δ = U the amplitude found in part (a) becomes d₂ = √2 t s/J, so |d₂| ≈ |s|, while d₁ is small. The lower orbital is doubly occupied about half the time, and the picture of two singly occupied orbitals has failed.

**7. A close pair at the Si/SiO₂ interface**

The example uses eV and nm. Two silicon dangling bonds lie 1.0 nm apart at the interface, with t = 10 meV, Δ = 0.15 eV and U_s = 0.70 eV. These are round or rough values.

For V, treat the interface as a plane between two dielectric half-spaces. The field of a charge on the plane is radial and has the same strength in both halves, so Gauss's law contains the mean permittivity. The transfer is taken to be faster than the ions can follow, so the oxide enters with its high-frequency value, roughly 2.1. This is an approximation: the cheaper transfer cost found below is only about 2.5 times the energy of the Si–O stretching vibration, roughly 0.135 eV. With 11.7 for silicon the mean is 6.90, and the Coulomb law gives V = 0.209 eV. Thus

U = 0.700 − 0.209 = 0.491 eV.

The path costs are U − Δ = 0.341 eV and U + Δ = 0.641 eV. With 2t² = 2.0 × 10⁻⁴ eV², their contributions are

2t²/(U − Δ) = 0.586 meV,

2t²/(U + Δ) = 0.312 meV.

Their sum is J₀ = 0.898 meV, or 217 GHz as a frequency. Without detuning, at the same t and U, it is 0.814 meV. The rise is 0.084 meV, a factor of 1.103; the small-detuning form gives 1.093.

Diagonalizing the model gives 0.896 meV with detuning and 0.813 meV without, a ratio of 1.102. The bound in part (b) limits the relative error of J₀ to about 0.22 % here, far below the 10 % effect. The ionic weights are 0.0017 on the lower orbital and 0.0005 on the upper one, so both orbitals are singly occupied to a good approximation.

Larger detunings show where the leading law fails, with t and U held fixed:

Δ = 0.30 eV: J₀ = 1.30 meV, J = 1.29 meV
Δ = 0.45 eV: J₀ = 5.05 meV, J = 4.57 meV
Δ = 0.48 eV: J₀ = 17.9 meV, J = 9.72 meV

In the last row g = 0.0113 eV is comparable with t. The near-resonance formula gives about 9.6 meV. At Δ = U the diagonalized gap is 14.24 meV, which agrees with √2 t = 14.14 meV plus t²/(2U) = 0.10 meV.

**8. The real interface and the limits of the model**

The Pb centre, a silicon atom at the interface with one unsatisfied bond, is the real case in view. At a rough density of 10¹² cm⁻² each centre has on average a square 10 nm wide to itself, so a pair 1 nm apart is an unusually close one, and its t is a chosen value. The detuning is plausible near a charged defect: one elementary charge on the interface, in line with the pair and 0.7 nm beyond its nearer end, shifts the two orbitals relative to each other by 0.155 eV when static permittivities are used. The chosen Δ corresponds to a mean local field of 1.5 MV/cm along the pair. This is several times the breakdown field of lightly doped bulk silicon, roughly 0.3 MV/cm, so it is to be read as the field of a nearby charge, not of a uniform bias across the silicon. At given t, lattice relaxation and direct exchange (Remark 4) can each change J by more than the detuning does. The transfer time ħ/(U − Δ) is 1.9 fs. For a rough phonon energy of 0.06 eV the comparable time ħ/(ħω) is 11 fs (the full period is about 70 fs), so the transfer is only about six times faster. This favours unrelaxed energies but leaves a correction: a single 0.06 eV mode coupled to n₁ − n₂, with the relaxation energy 0.491 − 0.365 = 0.126 eV implied by the values below, raises J by about 5 % and the rise due to detuning from 0.083 to about 0.10 meV. If the lattice could follow fully, a rough U_s = 0.55 eV and static screening would give U = 0.365 eV and J = 1.31 meV, 46 % above the rigid value. This is an outer case that shows how strongly J depends on U.

**Remark 2: hopping.** The theorem compares pairs with the same t. A nearby charge may also change the barrier between the orbitals. Since J₀ varies as t², a fall of t by 4.8 % would cancel the whole rise. A measured change of J could therefore not be assigned to detuning without separate knowledge of t.

**Remark 3: unequal sites.** Let the on-site repulsions be U_s + δ/2 on orbital 1 and U_s − δ/2 on orbital 2. The ionic energies, measured from V, become

U + (Δ + δ/2), U − (Δ + δ/2).

The theorem then holds with Δ replaced by Δ + δ/2. The smallest gap lies at Δ = −δ/2, not at zero. If δ is negative, a detuning between 0 and −δ lowers J instead of raising it. In the example, δ = +0.05 eV gives J = 0.930 meV and δ = −0.05 eV gives 0.869 meV.

**Remark 4: direct exchange.** The Coulomb energy K of the overlap charge with itself adds (K/2)(B² − n₁ − n₂) to H. In the triplet B gives zero, so the shift is −K. In the covalent singlet

⟨S|B²|S⟩ = |B|S⟩|² = 4,

and the shift is (K/2)(4 − 2) = +K. The gap falls by about 2K. The overlap charge of orthonormal orbitals has positive and negative parts that cancel in total. For a rough estimate of K, use instead the orbitals before they are made orthogonal, with overlap s, and place half of s on each site. This gives K ≈ s²(U_b + V_b)/2 with unscreened repulsions U_b and V_b. The overlap is estimated as the hopping divided by a rough bonding energy of 5 eV. Taking s = t/(5 eV) = 0.002, U_b = 10 eV and V_b = 1.44 eV gives 2K = 0.046 meV. This value, 5 % of J and about half of the rise, is neither a bound nor a reliable size. Screening would reduce it, and it depends on how the overlap charge is spread in space. More important, K varies as s², and 5 eV is a bond energy: for levels inside a gap, coupled through their tails in the host, t/s is set by the distance to the band edges and is a few tenths of an eV in simple models. With t/s = 0.5 eV, so s = 0.02, and the screened repulsions 0.70 and 0.21 eV, the same formula gives 2K = 0.36 meV, 40 % of J. The absolute gap of the example is therefore uncertain by a sizeable fraction of itself. To leading order K lowers the detuned and undetuned gaps equally, so their difference survives, though their ratio does not.

**Remark 5: temperature and filling.** J is a spacing of energy levels; temperature decides how they are populated. With one singlet and three triplet states, the singlet population is

p = 1/[1 + 3 exp(−J/kT)].

It is 0.82 at 4 K, where kT = 0.345 meV. At 300 K, where kT = 25.9 meV, it is 0.257, close to the value 1/4 of random spins. At room temperature the 10 % change in J thus has almost no effect on the equilibrium spin populations.

Single occupation also needs a suitable Fermi level μ. Measure energies from the mean orbital level, with the neighbouring site neutral. The upper orbital keeps its electron if μ > Δ/2, and the lower one refuses a second if μ < U_s − Δ/2. For Δ < U_s − V the window has width U_s − Δ; at larger Δ there is none, because double occupation of the lower orbital then costs less than single occupation of both. In equilibrium the lattice has time to relax, so U_s = 0.55 eV applies and the width is 0.40 eV. With μ at its centre, the chance of any other filling at 300 K is about 5 × 10⁻⁴. Near the edges of the window that chance is no longer small, and the two-electron gap ceases to describe the pair.

The remaining values, including the magnetic dipole coupling, are in the numerical output.

Table of computed values

```
INPUTS (rough or round)
hopping t                      10.0 meV
detuning Delta                 0.150 eV
on-site repulsion, unrelaxed   0.700 eV
separation                     1.00 nm
permittivity Si                11.7
permittivity SiO2 fast, static 2.1, 3.9
mean permittivity fast, static 6.90, 7.80
RESULTS
inter-site repulsion V         0.2087 eV
transfer cost U = Us - V       0.4913 eV
cheap path cost U - Delta      0.3413 eV
dear path cost U + Delta       0.6413 eV
cheap path share of J          0.5860 meV
dear path share of J           0.3119 meV
J leading, Delta = 0           0.8142 meV
J leading, detuned             0.8978 meV
J leading, detuned             217.1 GHz
rise of leading J              0.0837 meV
ratio of leading gaps          1.1028
small-detuning ratio           1.0932
J exact in model, Delta = 0    0.8128 meV
J exact in model, detuned      0.8959 meV
ratio of exact gaps            1.1022
lower bound F(J0), detuned     0.8959 meV
ionic weight, lower orbital    1.704e-03
ionic weight, upper orbital    4.839e-04
SCAN: Delta (eV), leading J, exact J (meV)
  0.05    0.8227    0.8213
  0.30    1.2982    1.2908
  0.40    2.4147    2.3590
  0.45    5.0540    4.5706
  0.48   17.8902    9.7161
exact J at Delta = U           14.243 meV
sqrt(2) t                      14.142 meV
SIZE OF NEGLECTED EFFECTS
trap distance beyond pair      0.70 nm
detuning from that trap        0.155 eV
mean field along pair          1.50 MV/cm
transfer time hbar/(U-Delta)   1.93 fs
lattice period (0.06 eV)       69 fs
relaxed Us, relaxed U          0.550, 0.365 eV
J if lattice fully relaxed     1.310 meV
J for dU = +0.05 eV            0.9302 meV
J for dU = -0.05 eV            0.8688 meV
2K, overlap t/5eV, bare 10 eV  0.0458 meV
fall of t cancelling the rise  4.77 %
magnetic dipole coupling       2.15e-04 meV
4 K: kT, singlet population   0.345 meV, 0.818
300 K: kT, singlet population   25.852 meV, 0.257
Fermi window for single filling 0.400 eV
chance of other filling, 300 K 4.98e-04
```
